# Threshold-shift spread from a Poisson number of exponential trap steps: a numerical check

```python
# Result under test: a Poisson number of charged traps (mean N), each giving an
# independent exponential threshold step (mean eta), produces a total shift V
# with mean M = N*eta and standard deviation sqrt(2*eta*M).
# Voltages are in mV unless a name says otherwise. V is a shift magnitude.
# Rough device parameters represent a small SiO2/HfO2 p-channel transistor.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ive
from scipy.stats import gamma, norm, poisson

rng = np.random.default_rng(2718)
devices = 400_000
eta = 3.0
mean_shift = 30.0
N = mean_shift / eta
variance = 2 * eta * mean_shift
sigma = np.sqrt(variance)


def density(v, count, step):
    """Continuous part of the shift distribution, in 1/mV."""
    root = np.sqrt(count * v / step)
    return (np.exp(-count - v / step + 2 * root)
            * np.sqrt(count / (step * v)) * ive(1, 2 * root))


def integrate(function, low, high):
    return quad(function, low, high, epsabs=1e-10, epsrel=1e-10, limit=300)[0]


def add_steps(counts, depth_range=0.0):
    """Draw every step separately and add the steps of each device."""
    owner = np.repeat(np.arange(len(counts)), counts)
    steps = rng.exponential(eta, len(owner))
    if depth_range > 0:
        weight = 1 - depth_range * rng.random(len(owner))
        steps *= weight / (1 - depth_range / 2)
    return np.bincount(owner, weights=steps, minlength=len(counts))


def check_sample(sample, expected_mean, expected_sigma):
    # Tolerances are about six standard errors of the sampled quantities.
    assert abs(sample.mean() - expected_mean) < 0.15
    assert abs(sample.std() / expected_sigma - 1) < 0.009


# Distribution and moments by quadrature, for two different parameter sets.
for count, step in [(N, eta), (2.0, 5.0)]:
    n = np.arange(1, 120)
    for v in [0.5, 10.0, 45.0]:
        explicit = np.sum(poisson.pmf(n, count) * gamma.pdf(v, n, scale=step))
        assert np.isclose(density(v, count, step), explicit, rtol=1e-9)
    top = 400.0
    norm_total = np.exp(-count) + integrate(
        lambda v: density(v, count, step), 0, top)
    first = integrate(lambda v: v * density(v, count, step), 0, top)
    # The point weight at V=0 also contributes to central moments.
    second = first**2 * np.exp(-count) + integrate(
        lambda v: (v - first)**2 * density(v, count, step), 0, top)
    third = -first**3 * np.exp(-count) + integrate(
        lambda v: (v - first)**3 * density(v, count, step), 0, top)
    assert np.isclose(norm_total, 1, atol=1e-8)
    assert np.isclose(first, count * step, rtol=1e-7)
    assert np.isclose(second, 2 * step * first, rtol=1e-7)
    assert np.isclose(third, 6 * count * step**3, rtol=1e-6)
    if count == N:
        quadrature_sigma = np.sqrt(second)

# Direct sampling, and the two separate sources of variance.
counts = rng.poisson(N, devices)
sample = add_steps(counts)
check_sample(sample, mean_shift, sigma)
part_sigma = eta * np.sqrt(N)
check_sample(add_steps(np.full(devices, int(N))), mean_shift, part_sigma)
check_sample(eta * counts, mean_shift, part_sigma)

# Upper tail compared with a normal law of equal mean and variance.
limit = 60.0
n = np.arange(1, 120)
tail = np.sum(poisson.pmf(n, N) * gamma.sf(limit, n, scale=eta))
tail_quad = integrate(lambda v: density(v, N, eta), limit, 400)
assert np.isclose(tail, tail_quad, rtol=1e-6)
normal_tail = norm.sf(limit, mean_shift, sigma)
assert tail > normal_tail
skewness = 6 * N * eta**3 / sigma**3

# A finite number of available sites.
sites = 100
occupation = N / sites
sigma_sites = eta * np.sqrt(N * (2 - occupation))
check_sample(add_steps(rng.binomial(sites, occupation, devices)),
             mean_shift, sigma_sites)

# Independent emission after stress, before readout.
kept = 0.8
mean_kept = kept * mean_shift
sigma_kept = np.sqrt(2 * eta * mean_kept)
check_sample(add_steps(rng.binomial(counts, kept)), mean_kept, sigma_kept)

# Capture slowed by the shift already present; rate is proportional to 1-a*V.
overdrive = 700.0
field_power = 3.0
a = field_power / overdrive
sigma_feedback = np.sqrt(2 * eta * mean_shift * (1 - a * mean_shift))
exposure = -np.log(1 - a * mean_shift) / a
shift = np.zeros(devices)
clock = np.zeros(devices)
active = np.arange(devices)
while len(active):
    rate = np.maximum(1 - a * shift[active], 1e-12) / eta
    clock[active] += rng.exponential(1, len(active)) / rate
    active = active[clock[active] < exposure]
    shift[active] += rng.exponential(eta, len(active))
check_sample(shift, mean_shift, sigma_feedback)

# Traps distributed uniformly through part or all of the electrical thickness.
eot_nm = 1.0
interlayer_nm = 0.6


def depth_sigma(fraction):
    ratio = (1 - fraction + fraction**2 / 3) / (1 - fraction / 2)**2
    return sigma * np.sqrt(ratio)


sigma_layer = depth_sigma(interlayer_nm / eot_nm)
sigma_stack = depth_sigma(1.0)
for fraction, expected in [(interlayer_nm / eot_nm, sigma_layer),
                           (1.0, sigma_stack)]:
    check_sample(add_steps(rng.poisson(N, devices), fraction),
                 mean_shift, expected)

# Device-to-device spread of the mean trap count.
spread = 0.10
sigma_spread = np.sqrt(variance + (spread * mean_shift)**2)
local_mean = rng.gamma(1 / spread**2, N * spread**2, devices)
check_sample(add_steps(rng.poisson(local_mean)), mean_shift, sigma_spread)

# Temperature changes the mean count; eta is held fixed.
temperature = 398.0
warming = 10.0
activation_ev = 0.10
k_ev = const.k / const.e
factor = np.exp(activation_ev / k_ev
                * (1 / temperature - 1 / (temperature + warming)))
mean_warm = mean_shift * factor
sigma_warm = np.sqrt(2 * eta * mean_warm)

# Uniform charge-sheet step in Gaussian units, checked in SI.
width_nm, length_nm, kappa = 70.0, 40.0, 3.9
area_nm2 = width_nm * length_nm
charge_esu = const.e * const.c * 10
step_statvolt = (4 * np.pi * charge_esu * eot_nm * 1e-7
                 / (kappa * area_nm2 * 1e-14))
sheet_step = step_statvolt * const.c * 1e-6 * 1e3
sheet_step_si = (const.e * eot_nm * 1e-9
                 / (kappa * const.epsilon_0 * area_nm2 * 1e-18) * 1e3)
assert np.isclose(sheet_step, sheet_step_si, rtol=1e-7)
trap_density = N / (area_nm2 * 1e-14)
site_density = sites / (area_nm2 * 1e-14)
field_mv_cm = overdrive * 1e-3 / (eot_nm * 1e-7) / 1e6

print(f"Mean single-trap step: {eta:.2f} mV")
print(f"Mean total shift: {mean_shift:.2f} mV")
print(f"Mean trap count: {N:.2f} (dimensionless)")
print(f"Variance from step sizes: {N * eta**2:.2f} mV^2")
print(f"Variance from trap count: {eta**2 * N:.2f} mV^2")
print(f"Total variance: {variance:.2f} mV^2")
print(f"Standard deviation, formula: {sigma:.3f} mV")
print(f"Standard deviation, formula: {sigma / 1000:.5f} V")
print(f"Standard deviation, quadrature: {quadrature_sigma:.3f} mV")
print(f"Standard deviation, sampling: {sample.std():.3f} mV")
print(f"Sampled devices: {devices} (count)")
print(f"Standard deviation if one part is omitted: {part_sigma:.3f} mV")
print(f"Relative spread sigma/mean: {sigma / mean_shift:.4f} (dimensionless)")
print(f"Skewness: {skewness:.4f} (dimensionless)")
print(f"Probability of no charged trap: {np.exp(-N):.3e} (dimensionless)")
print(f"Tail threshold: {limit:.1f} mV")
print(f"Tail probability, trap model: {tail:.5f} (dimensionless)")
print(f"Tail probability, normal law: {normal_tail:.5f} (dimensionless)")
print(f"Tail ratio, trap/normal: {tail / normal_tail:.3f} (dimensionless)")
print(f"Gate width: {width_nm:.1f} nm")
print(f"Gate length: {length_nm:.1f} nm")
print(f"Equivalent oxide thickness: {eot_nm:.2f} nm")
print(f"SiO2 interlayer thickness: {interlayer_nm:.2f} nm")
print(f"SiO2 relative permittivity: {kappa:.2f} (dimensionless)")
print(f"Charge-sheet step: {sheet_step:.3f} mV")
print(f"Chosen step / sheet step: {eta / sheet_step:.3f} (dimensionless)")
print(f"Charged-trap density: {trap_density:.3e} cm^-2")
print(f"Gate overdrive: {overdrive / 1000:.2f} V")
print(f"Inversion-charge oxide field, upper estimate: {field_mv_cm:.2f} MV/cm")
print(f"Available sites: {sites} (count)")
print(f"Available-site density: {site_density:.3e} cm^-2")
print(f"Site occupation: {occupation:.3f} (dimensionless)")
print(f"Sigma with finite sites: {sigma_sites:.3f} mV")
print(f"Fraction kept until readout: {kept:.2f} (dimensionless)")
print(f"Mean shift after emission: {mean_kept:.2f} mV")
print(f"Sigma after emission: {sigma_kept:.3f} mV")
print(f"Capture-rate field power: {field_power:.1f} (dimensionless)")
print(f"Feedback coefficient a: {a:.6f} mV^-1")
print(f"Feedback product a*M: {a * mean_shift:.4f} (dimensionless)")
print(f"Sigma with feedback, same mean: {sigma_feedback:.3f} mV")
print(f"Sigma with feedback, simulation: {shift.std():.3f} mV")
print(f"Sigma, traps through interlayer: {sigma_layer:.3f} mV")
print(f"Sigma, traps through whole stack: {sigma_stack:.3f} mV")
print(f"Relative device spread of mean count: {spread:.2f} (dimensionless)")
print(f"Sigma with device spread: {sigma_spread:.3f} mV")
print(f"Operating temperature: {temperature:.1f} K")
print(f"Temperature increase: {warming:.1f} K")
print(f"Activation energy: {activation_ev:.2f} eV")
print(f"Mean shift when warmer: {mean_warm:.3f} mV")
print(f"Sigma when warmer: {sigma_warm:.3f} mV")
print("verified")
```

It prints:

```
Mean single-trap step: 3.00 mV
Mean total shift: 30.00 mV
Mean trap count: 10.00 (dimensionless)
Variance from step sizes: 90.00 mV^2
Variance from trap count: 90.00 mV^2
Total variance: 180.00 mV^2
Standard deviation, formula: 13.416 mV
Standard deviation, formula: 0.01342 V
Standard deviation, quadrature: 13.416 mV
Standard deviation, sampling: 13.411 mV
Sampled devices: 400000 (count)
Standard deviation if one part is omitted: 9.487 mV
Relative spread sigma/mean: 0.4472 (dimensionless)
Skewness: 0.6708 (dimensionless)
Probability of no charged trap: 4.540e-05 (dimensionless)
Tail threshold: 60.0 mV
Tail probability, trap model: 0.02579 (dimensionless)
Tail probability, normal law: 0.01267 (dimensionless)
Tail ratio, trap/normal: 2.035 (dimensionless)
Gate width: 70.0 nm
Gate length: 40.0 nm
Equivalent oxide thickness: 1.00 nm
SiO2 interlayer thickness: 0.60 nm
SiO2 relative permittivity: 3.90 (dimensionless)
Charge-sheet step: 1.657 mV
Chosen step / sheet step: 1.810 (dimensionless)
Charged-trap density: 3.571e+11 cm^-2
Gate overdrive: 0.70 V
Inversion-charge oxide field, upper estimate: 7.00 MV/cm
Available sites: 100 (count)
Available-site density: 3.571e+12 cm^-2
Site occupation: 0.100 (dimensionless)
Sigma with finite sites: 13.077 mV
Fraction kept until readout: 0.80 (dimensionless)
Mean shift after emission: 24.00 mV
Sigma after emission: 12.000 mV
Capture-rate field power: 3.0 (dimensionless)
Feedback coefficient a: 0.004286 mV^-1
Feedback product a*M: 0.1286 (dimensionless)
Sigma with feedback, same mean: 12.524 mV
Sigma with feedback, simulation: 12.491 mV
Sigma, traps through interlayer: 13.821 mV
Sigma, traps through whole stack: 15.492 mV
Relative device spread of mean count: 0.10 (dimensionless)
Sigma with device spread: 13.748 mV
Operating temperature: 398.0 K
Temperature increase: 10.0 K
Activation energy: 0.10 eV
Mean shift when warmer: 32.222 mV
Sigma when warmer: 13.904 mV
verified
```
